# Iron Solubility and Segregation in Heavily Boron-Doped Silicon: test program

```python
"""Iron solubility in boron-doped silicon: ionization plus Fe-B pairing.

Result under test, for dilute iron at fixed neutral concentration S0:
    S = S0 * (1 + r * (1 + K*N_A))
    r = gamma*exp((E_D - E_F)/kT)      ratio Fe+ / Fe0
    K = (Z/N_s)*exp(E_b/kT)            pairing constant
E_D: iron donor level, E_F: Fermi level (both above the valence edge),
E_b: pair binding energy, N_A: boron density, N_s: interstitial site density,
Z: interstitial sites next to one boron, gamma: degeneracy ratio.
Energies are in eV and densities in cm^-3 unless a name says otherwise.
The segregation coefficient k is S(substrate)/S(layer) at equal S0.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
BOHR_ANG = BOHR_CM * 1e8

# Rough typical silicon parameters
LATTICE_ANG = 5.43
EPSILON = 11.7
GAP_ZERO = 1.17
SOL_PREFACTOR, SOL_HEAT = 5e25, 2.9
T_MAIN, N_SUB, N_EPI = 873.0, 1e19, 1e15
EPI_CM = 5e-4
DIFF_PREFACTOR, DIFF_BARRIER = 1e-3, 0.67   # cm^2/s, eV


def gap(T):
    return GAP_ZERO - 4.73e-4 * T**2 / (T + 636.0)


def neutral_solubility(T):
    return SOL_PREFACTOR * np.exp(-SOL_HEAT / (KB * T))


# Count interstitial sites on the explicit diamond lattice
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
sites_cell = np.vstack([fcc + 0.5, fcc + 0.75]) % 1.0
shifts = np.array(list(itertools.product([-2, -1, 0, 1, 2], repeat=3)))
all_sites = (sites_cell[None, :, :] + shifts[:, None, :]).reshape(-1, 3)
for atom in atoms:
    dist = np.round(np.linalg.norm(all_sites - atom, axis=1), 8)
    shell_r, shell_n = np.unique(dist, return_counts=True)
    assert shell_n[0] == 4 and shell_n[1] == 6
    assert abs(shell_r[0] - np.sqrt(3) / 4) < 1e-7
    assert abs(shell_r[1] - 0.5) < 1e-7
Z1, Z2 = int(shell_n[0]), int(shell_n[1])
R1, R2 = shell_r[0] * LATTICE_ANG, shell_r[1] * LATTICE_ANG
N_SITES = len(sites_cell) / (LATTICE_ANG * 1e-8)**3

DEFAULT = dict(donor=0.38, binding=0.60, gamma=1.0, hole_mass=1.2,
               electron_mass=1.1, shell_weight=float(Z1),
               acceptor=None, pair_donor=None)

nodes, weights = np.polynomial.legendre.leggauss(100)
t_nodes, t_weights = 3.5 * (nodes + 1), 3.5 * weights


def carrier_density(distance, mass, kT):
    """Fermi-Dirac integral over the parabolic density of states.
    distance: from band edge to Fermi level, positive inside the gap."""
    occupied = 1 / (1 + np.exp(t_nodes**2 + distance / kT))
    integral = np.sum(t_weights * 2 * t_nodes**2 * occupied)
    atomic = np.sqrt(2) * mass**1.5 / np.pi**2 * (kT / HARTREE)**1.5 * integral
    return atomic / BOHR_CM**3


def equilibrium(T, boron, fe0, **changes):
    """Solve charge neutrality with boron depletion and full statistics."""
    q = dict(DEFAULT, **changes)
    kT = KB * T
    K = q["shell_weight"] / N_SITES * np.exp(q["binding"] / kT)

    def species(ef):
        fe_plus = fe0 * q["gamma"] * np.exp((q["donor"] - ef) / kT)
        neutral_b = 0.0
        if q["acceptor"] is not None:
            neutral_b = 4 * np.exp((q["acceptor"] - ef) / kT)
        charged_pair = 0.0
        if q["pair_donor"] is not None:
            charged_pair = np.exp((q["pair_donor"] - ef) / kT)
        x = K * fe_plus
        bare = boron / (1 + neutral_b + x * (1 + charged_pair))
        return fe_plus, bare, bare * x, bare * x * charged_pair

    def charge(ef):
        fe_plus, bare, _, pair_plus = species(ef)
        p = carrier_density(ef, q["hole_mass"], kT)
        n = carrier_density(gap(T) - ef, q["electron_mass"], kT)
        return p + fe_plus + pair_plus - n - bare

    ef = brentq(charge, -0.4, gap(T) + 0.3, xtol=1e-14, rtol=1e-13)
    fe_plus, bare, pair0, pair_plus = species(ef)
    total = fe0 + fe_plus + pair0 + pair_plus
    return dict(ef=ef, fe_plus=fe_plus, pair=pair0 + pair_plus, total=total,
                p=carrier_density(ef, q["hole_mass"], kT))


def segregation(T=T_MAIN, substrate=N_SUB, **changes):
    s0 = neutral_solubility(T)
    return (equilibrium(T, substrate, s0, **changes)["total"]
            / equilibrium(T, N_EPI, s0, **changes)["total"])


def band_weight(mass, kT):
    return 2 * (mass * kT / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3


def closed_form(T, boron):
    """Derived formula S/S0 for nondegenerate carriers, with p, n_i, N_v."""
    kT = KB * T
    nv = band_weight(DEFAULT["hole_mass"], kT)
    nc = band_weight(DEFAULT["electron_mass"], kT)
    ni = np.sqrt(nc * nv) * np.exp(-gap(T) / (2 * kT))
    p = boron / 2 + np.sqrt(boron**2 / 4 + ni**2)
    r = DEFAULT["gamma"] * np.exp(DEFAULT["donor"] / kT) * p / nv
    K = Z1 / N_SITES * np.exp(DEFAULT["binding"] / kT)
    return 1 + r * (1 + K * boron), p, ni, nv


def canonical_check():
    """Exact sum over a finite closed system: iron positions and charges,
    boron pairing, and fermionic holes in discrete band states."""
    n_b, n_fe, n_site = 200, 100, 1_000_000
    ion_weight, bind_weight = 20.0, 1500.0
    spacing = 5.3e-4
    count = int(9.0**1.5 / spacing)
    x = np.exp(-((np.arange(count) + 0.5) * spacing)**(2 / 3))
    scale = 100.0 / x.sum()
    sym = np.zeros(n_b + 1)
    sym[0] = 1.0
    for value in x * scale:
        sym[1:] += value * sym[:-1]
    log_holes = np.log(sym) - np.arange(n_b + 1) * np.log(scale)
    m, k = np.meshgrid(np.arange(n_fe + 1), np.arange(n_fe + 1))
    keep = m + k <= n_fe
    m, k = m[keep], k[keep]
    free = n_site - Z1 * n_b
    logw = (gammaln(n_b + 1) - gammaln(k + 1) - gammaln(n_b - k + 1)
            + k * np.log(Z1 * bind_weight)
            + gammaln(free + 1) - gammaln(free - n_fe + k + 1)
            - gammaln(m + 1) - gammaln(n_fe - k - m + 1)
            + (m + k) * np.log(ion_weight) + log_holes[n_b - m - k])
    w = np.exp(logw - logw.max())
    w /= w.sum()
    ions, pairs = np.sum(w * m), np.sum(w * k)
    neutral = n_fe - ions - pairs
    holes = n_b - ions - pairs
    a = brentq(lambda y: np.sum(y * x / (1 + y * x)) - holes, 1e-8, 10)
    ion_error = ions / neutral / (ion_weight * a) - 1
    pair_error = (pairs / (ions * (n_b - pairs))
                  / (Z1 * bind_weight / n_site) - 1)
    return ion_error, pair_error, pairs / n_b


ion_error, pair_error, used_boron = canonical_check()
# Finite particle numbers leave fluctuation corrections of order 1/100
assert abs(ion_error) < 0.02 and abs(pair_error) < 0.02
assert used_boron > 0.05

# Closed formula against the full solver; degeneracy accounts for the margin
worst = 0.0
for T in (673.0, 873.0, 1073.0, 1273.0):
    for boron in (1e15, 1e17, 1e18, 1e19):
        s0 = neutral_solubility(T)
        full = equilibrium(T, boron, s0)["total"] / s0
        worst = max(worst, abs(full / closed_form(T, boron)[0] - 1))
assert worst < 0.05

kT = KB * T_MAIN
S0 = neutral_solubility(T_MAIN)
sub = equilibrium(T_MAIN, N_SUB, S0)
epi = equilibrium(T_MAIN, N_EPI, S0)
k_full = sub["total"] / epi["total"]
ratio_closed, p_closed, ni, nv = closed_form(T_MAIN, N_SUB)
k_closed = ratio_closed / closed_form(T_MAIN, N_EPI)[0]
degeneracy = np.exp(p_closed / (np.sqrt(8) * nv))
found = (sub["total"] / S0 - 1) / (ratio_closed - 1)
assert abs(found / degeneracy - 1) < 2e-3

# Doping exponent and apparent heat of solution by finite differences
f_plus, f_pair = sub["fe_plus"] / sub["total"], sub["pair"] / sub["total"]
step = 0.01
up = equilibrium(T_MAIN, N_SUB * np.exp(step), S0)["total"]
down = equilibrium(T_MAIN, N_SUB * np.exp(-step), S0)["total"]
slope_num = np.log(up / down) / (2 * step)
slope_formula = f_plus + 2 * f_pair
assert abs(slope_num - slope_formula) < 0.03
T_hot, T_cold = T_MAIN + 1, T_MAIN - 1
S_hot = equilibrium(T_hot, N_SUB, neutral_solubility(T_hot))["total"]
S_cold = equilibrium(T_cold, N_SUB, neutral_solubility(T_cold))["total"]
heat_num = -np.log(S_hot / S_cold) / (1 / (KB * T_hot) - 1 / (KB * T_cold))
heat_formula = (SOL_HEAT - (f_plus + f_pair) * (DEFAULT["donor"] + 1.5 * kT)
                - f_pair * DEFAULT["binding"])
assert abs(heat_num - heat_formula) < 0.01

# Same coefficient below saturation; loss of enhancement at huge iron content
k_dilute = (equilibrium(T_MAIN, N_SUB, 0.01 * S0)["total"]
            / equilibrium(T_MAIN, N_EPI, 0.01 * S0)["total"])
assert abs(k_dilute / k_full - 1) < 1e-3
fe_huge = 1e8 * S0
huge = equilibrium(T_MAIN, N_SUB, fe_huge)
assert huge["total"] / fe_huge < 0.9 * sub["total"] / S0

# Sizes of neglected effects
debye = np.sqrt(EPSILON * kT / HARTREE
                / (4 * np.pi * sub["p"] * BOHR_CM**3)) * BOHR_ANG
coulomb = HARTREE * BOHR_ANG / EPSILON
screen_loss = coulomb * (1 - np.exp(-R1 / debye)) / R1
shell_gap = coulomb * (1 / R1 - 1 / R2)
two_shells = Z1 + Z2 * np.exp(-shell_gap / kT)
donor_scaled = DEFAULT["donor"] * gap(T_MAIN) / GAP_ZERO
effects = [
    ("hole screening of pair", dict(binding=DEFAULT["binding"] - screen_loss)),
    ("second-shell pairs, Coulomb estimate", dict(shell_weight=two_shells)),
    ("FeB+ allowed, level 0.10 eV", dict(pair_donor=0.10)),
    ("neutral boron allowed, level 0.045 eV", dict(acceptor=0.045)),
    ("donor level scaled with gap", dict(donor=donor_scaled)),
    ("degeneracy ratio 4 (12 over 3)", dict(gamma=4.0)),
    ("hole mass 1.0", dict(hole_mass=1.0)),
    ("pair binding 0.65 eV", dict(binding=0.65)),
]
K_main = Z1 / N_SITES * np.exp(DEFAULT["binding"] / kT)
diffusivity = DIFF_PREFACTOR * np.exp(-DIFF_BARRIER / kT)

print(f"T = {T_MAIN:.0f} K, kT = {kT:.5f} eV, gap = {gap(T_MAIN):.3f} eV")
print(f"boron: substrate {N_SUB:.1e}, layer {N_EPI:.1e} cm^-3")
print(f"E_D = {DEFAULT['donor']:.2f} eV, E_b = {DEFAULT['binding']:.2f} eV")
print(f"site density N_s = {N_SITES:.3e} cm^-3")
print(f"shells: {Z1} sites at {R1:.3f}, {Z2} at {R2:.3f} angstrom")
print(f"N_v = {nv:.3e}, n_i = {ni:.3e} cm^-3")
print(f"pairing constant K = {K_main:.3e} cm^3, K*N_A = {K_main*N_SUB:.3f}")
print(f"crossover boron density N* = {1/K_main:.3e} cm^-3")
for name, s in (("substrate", sub), ("layer", epi)):
    print(f"{name}: E_F = {s['ef']:.4f} eV, p = {s['p']:.3e} cm^-3")
    print(f"  Fe0 {S0:.3e}, Fe+ {s['fe_plus']:.3e} cm^-3")
    print(f"  FeB {s['pair']:.3e}, total {s['total']:.3e} cm^-3")
print(f"k: full solver {k_full:.2f}, closed formula {k_closed:.2f}")
print(f"k at 1 percent of saturation = {k_dilute:.2f}")
print(f"substrate S/S0: full {sub['total']/S0:.2f}, closed {ratio_closed:.2f}")
print(f"degeneracy factor: solver {found:.4f}, formula {degeneracy:.4f}")
print(f"substrate shares: Fe+ {f_plus:.3f}, FeB {f_pair:.3f}")
print(f"doping exponent: solver {slope_num:.3f}, formula {slope_formula:.3f}")
print(f"heat of solution: solver {heat_num:.3f}, formula {heat_formula:.3f} eV")
print(f"neutral-iron heat of solution = {SOL_HEAT:.2f} eV")
print(f"iron-rich test: Fe0 {fe_huge:.2e}, total {huge['total']:.2e} cm^-3")
print(f"  S/Fe0 falls to {huge['total']/fe_huge:.2f}")
print(f"canonical sum: ionization error {100*ion_error:.2f} percent")
print(f"  pairing error {100*pair_error:.2f} percent, "
      f"boron paired {100*used_boron:.1f} percent")
print(f"largest closed-formula error in scan = {100*worst:.2f} percent")
for T in (673.0, 873.0, 1073.0, 1273.0):
    s = equilibrium(T, N_SUB, neutral_solubility(T))
    print(f"T {T:.0f} K: k = {segregation(T):.2f}, "
          f"S_sub = {s['total']:.2e} cm^-3, FeB share {s['pair']/s['total']:.3f}")
for boron in (1e17, 1e18, 3e18, 1e19, 3e19):
    print(f"N_A {boron:.0e} cm^-3: k = {segregation(substrate=boron):.3f}")
print(f"Debye length {debye/10:.2f} nm, binding loss {screen_loss:.3f} eV")
print(f"point-charge pair energy at first shell = {coulomb/R1:.3f} eV")
print(f"second-shell binding deficit = {shell_gap:.3f} eV")
print(f"gap-scaled donor level = {donor_scaled:.3f} eV")
for label, change in effects:
    print(f"k with {label}: {segregation(**change):.2f}")
print(f"rough iron diffusivity = {diffusivity:.2e} cm^2/s")
print(f"diffusion time over {EPI_CM*1e4:.0f} um = {EPI_CM**2/diffusivity:.2f} s")
print("all tests passed")
```

Running it gives:

```
T = 873 K, kT = 0.07523 eV, gap = 0.931 eV
boron: substrate 1.0e+19, layer 1.0e+15 cm^-3
E_D = 0.38 eV, E_b = 0.60 eV
site density N_s = 4.997e+22 cm^-3
shells: 4 sites at 2.351, 6 at 2.715 angstrom
N_v = 1.638e+20, n_i = 3.149e+17 cm^-3
pairing constant K = 2.329e-19 cm^3, K*N_A = 2.329
crossover boron density N* = 4.294e+18 cm^-3
substrate: E_F = 0.2086 eV, p = 1.001e+19 cm^-3
  Fe0 9.066e+08, Fe+ 8.847e+09 cm^-3
  FeB 2.060e+10, total 3.036e+10 cm^-3
layer: E_F = 0.4703 eV, p = 3.152e+17 cm^-3
  Fe0 9.066e+08, Fe+ 2.728e+08 cm^-3
  FeB 6.353e+04, total 1.180e+09 cm^-3
k: full solver 25.73, closed formula 25.20
k at 1 percent of saturation = 25.73
substrate S/S0: full 33.48, closed 32.79
degeneracy factor: solver 1.0218, formula 1.0218
substrate shares: Fe+ 0.291, FeB 0.679
doping exponent: solver 1.668, formula 1.649
heat of solution: solver 2.014, formula 2.015 eV
neutral-iron heat of solution = 2.90 eV
iron-rich test: Fe0 9.07e+16, total 2.18e+18 cm^-3
  S/Fe0 falls to 24.08
canonical sum: ionization error 0.43 percent
  pairing error 0.28 percent, boron paired 17.0 percent
largest closed-formula error in scan = 3.24 percent
T 673 K: k = 1517.57, S_sub = 1.63e+07 cm^-3, FeB share 0.961
T 873 K: k = 25.73, S_sub = 3.04e+10 cm^-3, FeB share 0.679
T 1073 K: k = 3.44, S_sub = 6.48e+12 cm^-3, FeB share 0.281
T 1273 K: k = 1.55, S_sub = 4.86e+14 cm^-3, FeB share 0.105
N_A 1e+17 cm^-3: k = 1.045
N_A 1e+18 cm^-3: k = 1.757
N_A 3e+18 cm^-3: k = 4.571
N_A 1e+19 cm^-3: k = 25.735
N_A 3e+19 cm^-3: k = 188.202
Debye length 2.20 nm, binding loss 0.053 eV
point-charge pair energy at first shell = 0.523 eV
second-shell binding deficit = 0.070 eV
gap-scaled donor level = 0.302 eV
k with hole screening of pair: 16.91
k with second-shell pairs, Coulomb estimate: 36.05
k with FeB+ allowed, level 0.10 eV: 29.86
k with neutral boron allowed, level 0.045 eV: 16.06
k with donor level scaled with gap: 11.36
k with degeneracy ratio 4 (12 over 3): 59.40
k with hole mass 1.0: 32.69
k with pair binding 0.65 eV: 42.22
rough iron diffusivity = 1.36e-07 cm^2/s
diffusion time over 5 um = 1.84 s
all tests passed
```
